# Ferroelectric order in a monolayer and the limits of Mermin-Wagner: test program

```python
# Result under test: a two-dimensional sheet of dipoles with only two allowed
# directions (s = +1 or -1) orders at finite temperature, although a sheet of
# freely rotating dipoles with short-range forces does not.
# Symbols: J coupling of neighbours (meV), kT thermal energy (meV), K = J/kT,
# a cell edge (nm), p dipole of a cell (e nm), A = p^2/(4 pi eps0 a^3) (meV),
# d distance from the sheet to each of two grounded electrodes,
# V(r) dipole repulsion in units of A with r in cells,
# tau lowest energy cost of a domain wall per cell edge (meV),
# D two-fold anisotropy and h aligning field of the rotor model.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import k0

J, a, p, T = 25.0, 0.40, 0.010, 300.0
d_near, d_far = 1.0, 2.0
D_rotor = 1.0
barrier, half_path, mass_u = 100.0, 0.05, 79.0
kB = sc.k / sc.e * 1e3
kT = kB * T
K = J / kT
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e12   # meV nm per e^2
A = coulomb * p**2 / a**3

# ---------- rotor model: identities behind the Mermin-Wagner bound ----------
n_angle = 28
angle = 2 * np.pi * np.arange(n_angle) / n_angle
theta = np.array(np.meshgrid(*[angle] * 4, indexing="ij")).reshape(4, -1)
sites = [(0, 0), (0, 1), (1, 0), (1, 1)]
t_J, t_h, t_D, t_kT = 0.8, 0.3, 0.2, 1.0
energy = -t_h * np.cos(theta).sum(0) - t_D * (np.cos(theta)**2).sum(0)
grad = t_h * np.sin(theta) + t_D * np.sin(2 * theta)
for i, (x, y) in enumerate(sites):
    for nb in [((x + 1) % 2, y), (x, (y + 1) % 2)]:
        j = sites.index(nb)
        energy -= t_J * np.cos(theta[i] - theta[j])
        torque = t_J * np.sin(theta[i] - theta[j])
        grad[i] += torque
        grad[j] -= torque
weight = np.exp(-energy / t_kT)
weight /= weight.sum()
m_rotor = (np.cos(theta).mean(0) * weight).sum()
for qx, qy in itertools.product([0, np.pi], repeat=2):
    phase = np.array([np.cos(qx * x + qy * y) for x, y in sites])
    A_q = phase @ np.sin(theta)
    B_q = phase @ grad
    AB, BB, AA = [(f * weight).sum() for f in (A_q * B_q, B_q**2, A_q**2)]
    eps_q = 4 - 2 * np.cos(qx) - 2 * np.cos(qy)
    limit = 4 * t_kT * (t_h * m_rotor + 2 * t_D + t_J * eps_q)
    assert abs(AB - 4 * t_kT * m_rotor) < 1e-8
    assert BB <= limit
    assert AA >= (4 * t_kT * m_rotor)**2 / limit


def lattice_integral(delta):
    """Mean over the Brillouin zone of 1/(delta + 4 - 2cos qx - 2cos qy)."""
    def f(q):
        g = delta + 4 * np.sin(q / 2)**2
        return 1 / np.sqrt(g * (g + 4)) / np.pi
    cut = min(1.0, 10 * np.sqrt(delta))
    return quad(f, 0, cut, limit=200)[0] + quad(f, cut, np.pi, limit=200)[0]


def log_law(delta):
    return np.log(32 / delta) / (4 * np.pi)


grid_q = 2 * np.pi * np.arange(400) / 400
eps_x = 2 - 2 * np.cos(grid_q)
direct_mean = np.mean(1 / (0.08 + eps_x[:, None] + eps_x[None, :]))
assert abs(direct_mean / lattice_integral(0.08) - 1) < 1e-6
for delta in (1e-4, 1e-6):
    assert abs(lattice_integral(delta) / log_law(delta) - 1) < 1e-3
rotor_bounds = {x: np.sqrt(K / log_law(x)) for x in (1e-10, 1e-50, 1e-200)}
rotor_aniso = np.sqrt(K / lattice_integral(2 * D_rotor / J))
assert rotor_aniso > 1


# ---------- contours around the origin, counted from cell clusters ----------
def perimeter(cells):
    steps = [(1, 0), (-1, 0), (0, 1), (0, -1)]
    return sum((x + i, y + j) not in cells for x, y in cells for i, j in steps)


def grow(shapes):
    new = set()
    for s in shapes:
        for x, y in s:
            for c in [(x + 1, y), (x - 1, y), (x, y + 1), (x, y - 1)]:
                if c not in s:
                    t = set(s) | {c}
                    x0 = min(u for u, _ in t)
                    y0 = min(v for _, v in t)
                    new.add(frozenset((u - x0, v - y0) for u, v in t))
    return new


shapes = {frozenset([(0, 0)])}
all_shapes, contour_count = [], {}
for size in range(1, 7):
    for s in shapes:
        length = perimeter(s)
        contour_count[length] = contour_count.get(length, 0) + size
        all_shapes.append(s)
    shapes = grow(shapes)
# Clusters of up to six cells give every contour of length up to ten.
for length in (4, 6, 8, 10):
    assert contour_count[length] <= (length // 2 - 1) * 3**(length - 2)


def peierls(tau, thermal):
    u = np.exp(-2 * tau / thermal)
    assert 9 * u < 1
    return 9 * u**2 / (1 - 9 * u)**2


def peierls_temperature(tau):
    return 2 * tau / np.log(9 + 3 * np.sqrt(2)) / kB


lengths = np.arange(4, 400, 2)
series = np.sum((lengths / 2 - 1) / 9
                * np.exp(lengths * (np.log(3) - 2 * J / kT)))
assert abs(series / peierls(2 * J, kT) - 1) < 1e-10
assert abs(peierls(2 * J, kB * peierls_temperature(2 * J)) - 0.5) < 1e-10


# ---------- Ising model: transfer matrices against the exact formulas -------
def spin_rows(L):
    return np.array(list(itertools.product([1.0, -1.0], repeat=L)))


def centre_magnetisation(coupling, L, triangular=False):
    """Mean centre spin of an L x L block surrounded by plus spins."""
    s = spin_rows(L)
    pad = np.hstack([np.ones((len(s), 1)), s, np.ones((len(s), 1))])
    between = s @ s.T
    if triangular:
        between = between + pad[:, :-1] @ pad[:, 1:].T
    transfer = np.exp(coupling * between)
    row = np.exp(coupling * (pad[:, :-1] * pad[:, 1:]).sum(1))
    down, up = transfer[0, :].copy(), transfer[:, 0].copy()
    for _ in range((L - 1) // 2):
        down = (down * row) @ transfer
        up = transfer @ (row * up)
        down /= down.max()
        up /= up.max()
    w = down * row * up
    return (w * s[:, L // 2]).sum() / w.sum()


def exact_magnetisation(coupling):
    return (1 - np.sinh(2 * coupling)**-4)**0.125


def scaled_gap(coupling, L):
    s = spin_rows(L)
    half = np.exp(0.5 * coupling * (s * np.roll(s, 1, axis=1)).sum(1))
    ev = np.linalg.eigvalsh(half[:, None] * np.exp(coupling * s @ s.T) * half)
    return L * np.log(ev[-1] / ev[-2])


M_exact = exact_magnetisation(K)
M_block = centre_magnetisation(K, 9)
M_triangular = centre_magnetisation(K, 9, True)
assert abs(M_block - M_exact) < 1e-5
# A block of nine cells still feels its edge slightly at this coupling.
assert abs(centre_magnetisation(0.65, 9) - exact_magnetisation(0.65)) < 1e-3
assert (1 - M_block) / 2 <= peierls(2 * J, kT)
hot5, hot9 = centre_magnetisation(0.3, 5), centre_magnetisation(0.3, 9)
assert hot9 < 0.5 * hot5
K_c = np.arcsinh(1) / 2
K_strip = brentq(lambda k: scaled_gap(k, 7) - scaled_gap(k, 8), 0.40, 0.48,
                 xtol=1e-6)
# Narrow strips leave a small finite-width shift.
assert abs(K_strip / K_c - 1) < 5e-3
T_c = J / K_c / kB


# ---------- dipole repulsion between two grounded electrodes ----------------
def screened(r, d):
    k = np.arange(1, 161) * np.pi / d
    return (2 / d) * (k**2 * k0(np.multiply.outer(r, k))).sum(-1)


def table(d, R=60):
    x = np.arange(R + 1.0)
    r = np.hypot(x[:, None], x[None, :])
    r[0, 0] = 1
    V = screened(r, d)
    V[0, 0] = 0
    return V


def wall_sum(V):
    x = np.arange(len(V))
    return (x * (2 * V.sum(1) - V[:, 0])).sum()


for r in (1.0, 3.0, 6.0):
    z = 2 * (d_near / a) * np.arange(-4000, 4001)
    images = ((r**2 - 2 * z**2) / (r**2 + z**2)**2.5).sum()
    assert abs(images - screened(r, d_near / a)) < 1e-7
V = table(d_near / a)
V_total = 4 * V[1:, :].sum()
G = wall_sum(V)
tau = 2 * J - 2 * A * G
tau_far = 2 * J - 2 * A * wall_sum(table(d_far / a))


def crossing_sum(cells):
    c = np.array(list(cells))
    dx = np.abs(c[:, None, 0] - c[None, :, 0])
    dy = np.abs(c[:, None, 1] - c[None, :, 1])
    return len(c) * V_total - V[dx, dy].sum()


square = frozenset(itertools.product(range(16), repeat=2))
for s in all_shapes + [square]:
    assert crossing_sum(s) <= perimeter(s) * G * (1 + 1e-10)
square_ratio = crossing_sum(square) / (perimeter(square) * G)

# All states of a 4 x 4 block in a plus environment, dipole forces included.
c = np.array(list(itertools.product(range(4), repeat=2)))
dx = np.abs(c[:, None, 0] - c[None, :, 0])
dy = np.abs(c[:, None, 1] - c[None, :, 1])
neighbour = (dx + dy == 1).astype(float)
pair = A * V[dx, dy] - J * neighbour
outside = A * (V_total - V[dx, dy].sum(1)) - J * (4 - neighbour.sum(1))
states = spin_rows(16)
E_block = 0.5 * ((states @ pair) * states).sum(1) + states @ outside
w_block = np.exp(-(E_block - E_block.min()) / kT)
P_minus = w_block[states[:, 5] < 0].sum() / w_block.sum()
P_bound = peierls(tau, kT)
assert P_minus <= P_bound < 0.5

# ---------- no electrodes: stripes against the uniform state ----------------
n = np.arange(1, 50001)
column = 2.0 / n**2
m_line = np.arange(-3000, 3001)
for i in range(5):
    column[i] = ((n[i]**2 + m_line**2)**-1.5).sum()
widths = np.arange(60, 601)
E_stripe = []
for w in widths:
    phase_n = n % (2 * w)
    opposite = 2 * np.minimum(phase_n, 2 * w - phase_n) / w
    E_stripe.append(2 * J / w - A * (column * opposite).sum())
best = int(np.argmin(E_stripe))
w_formula = np.pi / 2 * np.exp(J / (2 * A) - np.euler_gamma)
assert 0 < best < len(widths) - 1 and E_stripe[best] < 0
# The formula replaces lattice columns by continuous lines of dipoles.
assert abs(widths[best] / w_formula - 1) < 0.04


# ---------- tunnelling of one atom in a quartic double well -----------------
def splitting(action, quantum):
    return 2 * quantum * np.sqrt(6 * action / np.pi) * np.exp(-action)


x = np.linspace(-2, 2, 301)
step = x[1] - x[0]
diff = np.subtract.outer(np.arange(301), np.arange(301))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 6, (-1.0)**np.abs(diff) / safe**2)
V0 = 50.0
levels = np.linalg.eigvalsh(kinetic / step**2 + np.diag(V0 * (1 - x**2)**2))
estimate = splitting(4 / 3 * np.sqrt(2 * V0), np.sqrt(8 * V0))
# The semiclassical formula has a relative error of order 1/action.
assert abs((levels[1] - levels[0]) / estimate - 1) < 0.12
mass = mass_u * sc.atomic_mass
V_J = barrier * 1e-3 * sc.e
x0 = half_path * 1e-9
action = 4 / 3 * x0 * np.sqrt(2 * mass * V_J) / sc.hbar
quantum = sc.hbar * np.sqrt(8 * V_J / (mass * x0**2)) / sc.e * 1e3
tunnel = splitting(action, quantum)
assert tunnel < 1e-6 * J

# ---------- printed numbers --------------------------------------------------
print(f"coupling J = {J:.1f} meV")
print(f"cell edge a = {a:.2f} nm")
print(f"cell dipole p = {p:.3f} e nm")
print(f"sheet dipole density = {p / a**2 * sc.e * 1e21:.1f} pC/m")
print(f"temperature = {T:.0f} K, kT = {kT:.2f} meV")
print(f"K = J/kT = {K:.4f}")
print("-- freely rotating dipoles, same J and T")
for x_h, bound in rotor_bounds.items():
    print(f"upper bound on m at h/J = {x_h:.0e}: {bound:.3f}")
print(f"anisotropy D = {D_rotor:.1f} meV: bound {rotor_aniso:.2f} (no limit)")
print("-- Ising model without dipole forces")
for length in (4, 6, 8, 10):
    top = (length // 2 - 1) * 3**(length - 2)
    print(f"contours of length {length}: {contour_count[length]}, bound {top}")
print(f"order proved below {peierls_temperature(2 * J):.0f} K")
print(f"bound on P(minus) at T = {peierls(2 * J, kT):.5f}")
print(f"exact kTc/J = {1 / K_c:.4f}, Tc = {T_c:.0f} K")
print(f"kTc/J from strips 7 and 8 wide = {1 / K_strip:.4f}")
print(f"M at T, exact formula = {M_exact:.6f}")
print(f"M at T, 9 x 9 block = {M_block:.6f}")
print(f"M at T, triangular lattice, same J = {M_triangular:.6f}")
print(f"K = 0.3, centre spin: 5 x 5 {hot5:.3f}, 9 x 9 {hot9:.3f}")
print("-- dipole forces between two electrodes")
print(f"neighbour dipole energy A = {A:.3f} meV")
print(f"wall sum at d = {d_near:.1f} nm: {G:.3f}")
print(f"wall cost tau at d = {d_near:.1f} nm: {tau:.2f} meV per edge")
print(f"order proved below {peierls_temperature(tau):.0f} K")
print(f"bound on P(minus) at T = {P_bound:.4f}")
print(f"lower bound on M at T = {1 - 2 * P_bound:.3f}")
print(f"P(minus) in 4 x 4 block = {P_minus:.6f}")
print(f"16 x 16 square, repulsion / straight-wall limit = {square_ratio:.3f}")
print(f"dipole field / coupling field = {A * V_total / (4 * J):.3f}")
print(f"wall cost tau at d = {d_far:.1f} nm: {tau_far:.2f} meV per edge")
print(f"order proved there below {peierls_temperature(tau_far):.0f} K")
print("-- no electrodes, T = 0")
print(f"stripe width, direct (to about one cell) = {widths[best]} cells")
print(f"stripe width, direct = {widths[best] * a:.0f} nm")
print(f"stripe width, formula = {w_formula:.0f} cells")
print(f"stripe minus uniform energy = {E_stripe[best]:.4f} meV per cell")
print("-- two-state picture")
print(f"barrier = {barrier:.0f} meV, half path = {half_path:.2f} nm")
print(f"atomic mass = {mass_u:.0f} u, barrier/kT = {barrier / kT:.2f}")
print(f"tunnelling action = {action:.1f} hbar")
print(f"well quantum = {quantum:.2f} meV, splitting = {tunnel:.1e} meV")
print("tests ok")
```

Printed output:

```
coupling J = 25.0 meV
cell edge a = 0.40 nm
cell dipole p = 0.010 e nm
sheet dipole density = 10.0 pC/m
temperature = 300 K, kT = 25.85 meV
K = J/kT = 0.9670
-- freely rotating dipoles, same J and T
upper bound on m at h/J = 1e-10: 0.677
upper bound on m at h/J = 1e-50: 0.320
upper bound on m at h/J = 1e-200: 0.162
anisotropy D = 1.0 meV: bound 1.43 (no limit)
-- Ising model without dipole forces
contours of length 4: 1, bound 9
contours of length 6: 4, bound 162
contours of length 8: 22, bound 2187
contours of length 10: 124, bound 26244
order proved below 449 K
bound on P(minus) at T = 0.00596
exact kTc/J = 2.2692, Tc = 658 K
kTc/J from strips 7 and 8 wide = 2.2736
M at T, exact formula = 0.999047
M at T, 9 x 9 block = 0.999047
M at T, triangular lattice, same J = 0.999982
K = 0.3, centre spin: 5 x 5 0.388, 9 x 9 0.137
-- dipole forces between two electrodes
neighbour dipole energy A = 2.250 meV
wall sum at d = 1.0 nm: 2.745
wall cost tau at d = 1.0 nm: 37.65 meV per edge
order proved below 338 K
bound on P(minus) at T = 0.1017
lower bound on M at T = 0.797
P(minus) in 4 x 4 block = 0.001679
16 x 16 square, repulsion / straight-wall limit = 0.975
dipole field / coupling field = 0.148
wall cost tau at d = 2.0 nm: 31.49 meV per edge
order proved there below 283 K
-- no electrodes, T = 0
stripe width, direct (to about one cell) = 226 cells
stripe width, direct = 90 nm
stripe width, formula = 228 cells
stripe minus uniform energy = -0.0398 meV per cell
-- two-state picture
barrier = 100 meV, half path = 0.05 nm
atomic mass = 79 u, barrier/kT = 3.87
tunnelling action = 41.0 hbar
well quantum = 13.01 meV, splitting = 3.6e-16 meV
tests ok
```
